# Ionized-impurity mobility in the limit of rapid electron-electron collisions

In a cold, doped semiconductor, fast electrons pass ionized impurities with little deflection, while slow ones are deflected strongly. A field therefore builds a current carried mostly by the fast electrons. Collisions between electrons cannot remove the total momentum, yet they pass momentum from the fast electrons to the slow ones, which lose it to the impurities. How far can this lower the mobility?

## Assumptions and theorem

The electrons occupy one isotropic parabolic band of mass \(m\), with Maxwellian equilibrium distribution \(f_0\) at temperature \(T\). The field is weak and uniform, and the impurities are fixed and scatter elastically. With \(x=E/kT\), the momentum lifetime is
\[
\tau(x)=\tau_1x^{3/2},\qquad w(x)\equiv\tau_1/\tau=x^{-3/2}.
\]
Electron-electron (e-e) collisions are of Coulomb type and conserve number, momentum and energy, without umklapp. Their strength is \(r\ge0\). Define
\[
\langle F\rangle=\frac1{\Gamma(5/2)}\int_0^\infty x^{3/2}e^{-x}F(x)\,dx,\qquad \langle1\rangle=1 .
\]

**Theorem.** Let \(\mu_0\) be the mobility without e-e collisions and \(\mu_\infty\) its limit as \(r\to\infty\). Then
\[
\mu_0=\frac{8}{\sqrt\pi}\frac{e\tau_1}{m},\qquad
\mu_\infty=\frac{3\sqrt\pi}{4}\frac{e\tau_1}{m},\qquad
\frac{\mu_\infty}{\mu_0}=\frac{3\pi}{32}\approx0.2945 .
\]
The mobility never increases with \(r\), and it is at least \(\mu_\infty\) for every finite \(r\).

The mobility is thus multiplied by \(3\pi/32\), a loss of about 71%.

## Lemma 1: the equation for the current

Let the force \(F\) on an electron point along \(z\), and write
\[
f=f_0\left[1+\frac{F\tau_1}{kT}v_zg(x)\right].
\]
Since \(\partial f_0/\partial v_z=-(mv_z/kT)f_0\), the field term of the steady Boltzmann equation is \(-(F/kT)v_zf_0\) to first order in \(F\). The collision term is \(-(F/kT)v_zf_0\,(w+rC)g\), where \(C\) is the linearized e-e operator acting on \(g\). Isotropy keeps the angular form \(v_z\). Hence
\[
(w+rC)g=1. \tag{1}
\]

The drift velocity is the equilibrium average of \((F\tau_1/kT)v_z^2g\). Use \(v_z^2\to v^2/3\), \(v^2=2kTx/m\) and the energy distribution \((2/\sqrt\pi)x^{1/2}e^{-x}dx\):
\[
v_d=\frac{F\tau_1}{kT}\,\frac{2kT}{3m}\,\frac2{\sqrt\pi}
\int_0^\infty x^{3/2}e^{-x}g\,dx=\frac{F\tau_1}{m}\langle g\rangle,
\]
because \(4/(3\sqrt\pi)=1/\Gamma(5/2)\). With \(F\) equal to \(e\) times the field strength, the mobility is \((e\tau_1/m)M(r)\), where \(M=\langle g\rangle\).

## Lemma 2: what e-e collisions leave unchanged

**Claim.** \(C\) is symmetric and non-negative, and \(\langle hCh\rangle=0\) exactly when \(h\) is constant.

**Proof.** Let \(\Phi=v_zh\). A collision takes velocities \(\mathbf v,\mathbf v'\) to \(\mathbf v_1,\mathbf v_1'\). Energy conservation gives \(f_0f_0'=f_{0,1}f_{0,1}'\), so the linearized loss rate contains
\[
-\Delta\Phi=\Phi(\mathbf v)+\Phi(\mathbf v')-\Phi(\mathbf v_1)-\Phi(\mathbf v_1').
\]
Multiply by \(\Psi(\mathbf v)\) and integrate over all collisions. Exchanging the partners, or reversing the collision, leaves the collision measure unchanged. Averaging the four equivalent expressions replaces the integrand by \(\tfrac14\Delta\Psi\,\Delta\Phi\). This is symmetric, and non-negative for \(\Psi=\Phi\).

If \(h\) is constant, momentum conservation gives \(\Delta\Phi=0\). Conversely, suppose \(\Delta\Phi=0\) in every collision. Coulomb collisions include arbitrarily small deflections, which change the two velocities by opposite amounts along any \(\mathbf n\perp\mathbf v-\mathbf v'\). Therefore
\[
\mathbf n\cdot(\nabla\Phi-\nabla'\Phi')=0,\qquad
\nabla\Phi=h\,\hat{\mathbf z}+v_z\nabla h .
\]
Choose \(\mathbf v\) and \(\mathbf v'\) perpendicular to \(z\), and \(\mathbf n=\hat{\mathbf z}\). The second part of the gradient vanishes, leaving \(h(x)=h(x')\). The two energies are arbitrary, so \(h\) is constant. \(\square\)

A constant \(g\) is a displaced Maxwellian, since
\[
f_0(\mathbf v-u\hat{\mathbf z})\approx f_0\left(1+\frac{muv_z}{kT}\right).
\]
In the rapid limit, e-e collisions therefore fix the shape of the current-carrying distribution but not its drift \(u\).

## Lemma 3: a variational principle

Put \(L=w+rC\). For any trial function \(h\) with finite \(\langle hLh\rangle\), symmetry and (1) give \(\langle h\rangle=\langle hLg\rangle\) and \(\langle gLg\rangle=\langle g\rangle\). Hence
\[
2\langle h\rangle-\langle hLh\rangle
=\langle g\rangle-\langle(h-g)L(h-g)\rangle\le M(r),
\]
with equality at \(h=g\). A solution of finite \(\langle gLg\rangle\) exists because Schwarz's inequality, \(\langle h\rangle^2\le\langle1/w\rangle\langle wh^2\rangle\), makes \(\langle h\rangle\) a bounded linear functional. Thus
\[
M(r)=\max_h\left[2\langle h\rangle-\langle wh^2\rangle-r\langle hCh\rangle\right]. \tag{2}
\]

## Proof of the theorem

**Monotonicity and floor.** For fixed \(h\), the bracket in (2) cannot rise with \(r\), so neither can its maximum. A constant trial function \(h=c\) gives \(2c-c^2\langle w\rangle\), whose maximum, at \(c=1/\langle w\rangle\), is \(1/\langle w\rangle\). Hence
\[
\frac1{\langle w\rangle}\le M(r)\le M(0)=\left\langle\frac1w\right\rangle .
\]

**The limit.** From \(M=\langle wg^2\rangle+r\langle gCg\rangle\) it follows that \(\langle wg^2\rangle\le M(0)\) and \(\langle gCg\rangle\le M(0)/r\). The first bound lets us select, from any sequence \(r\to\infty\), a subsequence along which \(g\) converges weakly to some \(g_*\) in the space with inner product \(\langle w\,a\,b\rangle\). The closed non-negative form \(\langle gCg\rangle\) is convex, so it cannot jump upward in a weak limit. Hence \(\langle g_*Cg_*\rangle=0\), and Lemma 2 gives \(g_*=c\).

Averaging (1) removes \(C\), because \(C1=0\), and leaves \(\langle wg\rangle=1\). In the limit \(c\langle w\rangle=1\). Also \(\langle g\rangle=\langle w\,g\,(1/w)\rangle\to c\). Both passages are allowed because \(1\) and \(1/w\) have finite norms, \(\langle w\rangle\) and \(\langle1/w\rangle\). Every subsequence gives the same value, so \(M(\infty)=1/\langle w\rangle\).

**The integrals.**
\[
M(0)=\langle x^{3/2}\rangle=\frac{\Gamma(4)}{\Gamma(5/2)}
=\frac{6}{3\sqrt\pi/4}=\frac8{\sqrt\pi},
\]
\[
\langle w\rangle=\frac1{\Gamma(5/2)}\int_0^\infty e^{-x}dx=\frac1{\Gamma(5/2)},
\qquad M(\infty)=\Gamma(5/2)=\frac{3\sqrt\pi}4 .
\]
Their ratio is \((3\sqrt\pi/4)(\sqrt\pi/8)=3\pi/32\). \(\square\)

Without e-e collisions, lifetimes are averaged; in the rapid limit, rates are averaged. The second result is the momentum balance \(F=mu\langle w\rangle/\tau_1\) of a rigidly drifting distribution. Direct integration of the impurity drag over a Maxwellian displaced by 0.05 thermal speeds, \(\sqrt{2kT/m}\) each, gives a drag coefficient of 0.7511, against the zero-drift value \(\langle w\rangle=0.7523\).

## Remark 1: other lifetimes and degeneracy

For \(\tau=\tau_1x^s\) with \(|s|<5/2\), both averages are finite and the same proof gives
\[
\frac{\mu_\infty}{\mu_0}=\frac1{\langle x^s\rangle\langle x^{-s}\rangle}
=\frac{\Gamma(5/2)^2}{\Gamma(5/2+s)\Gamma(5/2-s)} .
\]
For \(s=-1/2\), as for acoustic phonons treated elastically, the factor is \(9\pi/32=0.884\). The large effect for impurities comes from their strong energy dependence. For \(s=0\) there is no effect.

In a degenerate gas the weight \(e^{-x}\) is replaced by minus the slope of the Fermi function. Deep in degeneracy all current carriers have nearly one lifetime, and the factor tends to 1.

## Remark 2: how slowly the limit can be approached

Take the model operator \(Cg=g-\langle g\rangle\), with strength \(\lambda\) in place of \(r\). It also annihilates only constants, since \(\langle gCg\rangle=\langle(g-\langle g\rangle)^2\rangle\). Equation (1) gives \(g=(1+\lambda\langle g\rangle)/(w+\lambda)\). Averaging and solving for \(\langle g\rangle\), with \(1-\lambda\langle1/(w+\lambda)\rangle=\langle w/(w+\lambda)\rangle\), yields
\[
M=\frac{\langle1/(w+\lambda)\rangle}{\langle w/(w+\lambda)\rangle}.
\]
Multiply both parts by \(\lambda\). The numerator becomes \(1-O(1/\lambda)\). The denominator becomes
\[
\langle w\rangle-\left\langle\frac{w^2}{w+\lambda}\right\rangle
=\frac1{\Gamma(5/2)}\left[1-\int_0^\infty\frac{e^{-x}dx}{1+\lambda x^{3/2}}\right].
\]
With \(x=\lambda^{-2/3}y\), the last integral is \(K\lambda^{-2/3}\) to leading order, where
\[
K=\int_0^\infty\frac{dy}{1+y^{3/2}}=\frac{2\pi/3}{\sin(2\pi/3)}=2.418 .
\]
Thus \(M\approx M(\infty)(1+K\lambda^{-2/3})\). The slow fall comes from energies \(x\lesssim\lambda^{-2/3}\), where impurity scattering still outpaces e-e collisions. The mobility relative to \(\mu_0\) is 0.540 at \(\lambda=1\) and still 0.319 at \(\lambda=100\).

## Remark 3: Coulomb collisions of finite strength

For real e-e collisions, keep small deflections only and give them the same Coulomb logarithm as the impurities. Measure velocity in thermal speeds and rates in \(1/\tau_1\). The Rutherford law makes the integral of (rate × angle squared) proportional to \(1/(\mu_r^2W^3)\), with \(\mu_r\) the reduced mass and \(W\) the relative speed. For a fixed impurity, the momentum-loss rate \(v^{-3}\) is half this integral, which is therefore \(2/v^3\). For two electrons \(\mu_r=m/2\), and at equal densities it is \(8/W^3\).

A deflection \(\theta\) changes each velocity by \(\pm W\theta\mathbf n/2\), so \(\Delta\Phi=(W\theta/2)\,\mathbf n\cdot\mathbf D\), with \(\mathbf D=\nabla\Phi-\nabla'\Phi'\). Averaging over the azimuth gives \((\mathbf n\cdot\mathbf D)^2\to|\mathbf D_\perp|^2/2\), where \(\perp\) refers to the relative velocity. The integrand of Lemma 2 becomes
\[
\frac14\cdot\frac8{W^3}\cdot\frac{W^2}{4}\cdot\frac{|\mathbf D_\perp|^2}{2}
=\frac{|\mathbf D_\perp|^2}{4W}.
\]
Since the equilibrium average of \(v_z^2h^2\) is \(\tfrac12\langle h^2\rangle\) in these units,
\[
\langle hCh\rangle=\frac12\iint f_0f_0'\frac{|\mathbf D_\perp|^2}{W}\,d^3v\,d^3v',
\qquad r=\frac n{N_I},
\]
with \(f_0\) normalized to one, \(n\) the electron density and \(N_I\) the density of singly charged impurities.

Solving (1) with 14 orthogonal polynomials in \(x\) gives:

| \(n/N_I\) | mobility / \(\mu_0\) |
|---|---|
| 0.1 | 0.888 |
| 0.5 | 0.686 |
| 1 | 0.582 |
| 10 | 0.35 |
| 100 | 0.30 |

At \(n=N_I\), enlarging the basis from 8 to 14 polynomials shifts the ratio by 0.0004. By (2), a finite basis can only underestimate the mobility. Convergence was not checked at larger \(n/N_I\), so the last two rows are given to two figures. Sampling explicit binary collisions reproduced the first two nontrivial diagonal elements of \(C\): 0.426 and 0.686, against 0.426 and 0.684 from the formula.

In a neutral bulk crystal with singly charged donors and acceptors and no holes, \(n=N_D^+-N_A^-\), while \(N_I=N_D^++N_A^-\). Hence \(n/N_I\le1\). Within this leading-logarithm model such a crystal stays at or above 0.58 and does not reach \(3\pi/32\).

## Example: lightly doped GaAs at 77 K

Take rough parameters for n-type GaAs: mass \(0.067\,m_e\), static permittivity 12.9 and \(n=N_I=5\times10^{15}\) cm\(^{-3}\). Then \(kT=6.635\) meV and the Debye length is \(\ell=30.8\) nm.

In SI units, the Born cross-section of a screened charge is \((2me^2/4\pi\epsilon\hbar^2)^2/(q^2+\ell^{-2})^2\). With \(y=1-\cos\theta\), \(q^2=2k^2y\) and \(b=4k^2\ell^2\), the momentum-loss integral is
\[
\int_0^2\frac{y\,dy}{(2k^2y+\ell^{-2})^2}=\frac{\Lambda}{4k^4},\qquad
\Lambda=\ln(1+b)-\frac b{1+b}.
\]
Multiplying by \(2\pi N_I\hbar k/m\) and the squared prefactor, and using \(\hbar k=\sqrt{2mE}\), gives
\[
\frac1\tau=\frac{N_Ie^4\Lambda}{16\sqrt2\,\pi\epsilon^2m^{1/2}E^{3/2}} .
\]
The \(3/2\) law requires constant \(\Lambda\). Freezing it at \(E=3kT\), where the integrand \(x^3e^{-x}\) of \(\mu_0\) peaks, gives \(\Lambda=3.90\) and \(\tau_1=0.618\) ps. Then \(e\tau_1/m=1.622\times10^4\) cm\(^2\)/Vs, and
\[
\begin{aligned}
\mu_0&=4.514\times1.622\times10^4\approx7.32\times10^4\ \text{cm}^2/\text{Vs},\\
\mu_\infty&=1.329\times1.622\times10^4\approx2.16\times10^4\ \text{cm}^2/\text{Vs}.
\end{aligned}
\]
The second value is 2.16 m\(^2\)/Vs. Coulomb e-e collisions at \(n=N_I\), assigned the same frozen logarithm, give \(0.582\,\mu_0\approx4.26\times10^4\) cm\(^2\)/Vs.

Of the corrections to the rapid-limit factor sized here, the energy dependence of the logarithm is the largest. With \(\Lambda(E)\) restored, \(\mu_0\) barely moves, to \(7.17\times10^4\), but \(\mu_\infty\) rises to \(3.53\times10^4\) cm\(^2\)/Vs, and their ratio becomes 0.49 instead of 0.29. The cause is visible in the integrals. In the rapid limit the averaged rate has the integrand \(e^{-x}\Lambda\), which lies largely below \(3kT\), and \(\Lambda\) decreases with decreasing energy because \(d\Lambda/db=b/(1+b)^2>0\). Screening thus weakens the scattering of slow electrons on which the large reduction rests. The intermediate value shifts too: with \(\Lambda(E)\) restored in the impurity rate and the e-e logarithm still frozen, Coulomb collisions at \(n=N_I\) give about \(4.8\times10^4\) cm\(^2\)/Vs, or 0.67 of the corresponding \(\mu_0\) instead of 0.58. The e-e logarithm is itself smaller, about 2.6 at the root-mean-square relative speed, because two electrons have half the reduced mass and, at that speed, a relative energy of only \(1.5kT\). Letting it vary with the relative speed gives about \(5.2\times10^4\) cm\(^2\)/Vs, or 0.73.

The other corrections were sized one at a time, with the logarithm frozen. Degeneracy, at \(n/N_c=0.088\) with \(N_c\) the effective density of states, raises the factor to 0.305. Deformation-potential acoustic and polar-optical phonons lower \(\mu_0\) to about \(4.7\times10^4\) and \(\mu_\infty\) to about \(1.8\times10^4\) cm\(^2\)/Vs, a ratio of 0.39. That estimate uses the total optical-phonon scattering rate as a relaxation rate, which is rough. Treating the optical scattering as inelastic gives about \(4.8\times10^4\) and \(1.9\times10^4\) cm\(^2\)/Vs, again a ratio of 0.39. Both estimates omit piezoelectric scattering, which, for a typical direction-averaged electromechanical coupling coefficient of about 0.052, would lower \(\mu_0\) by roughly another 6%. Phonon emission matters even at 77 K because 21% of the impurity-limited \(\mu_0\) comes from electrons above the 36 meV phonon energy. Nonparabolicity makes \(\hbar^2k^2/2m\) exceed \(E\) by about 1% of \(E\) at \(3kT\).

Three further limits concern the scattering model. The Born parameter, the inverse of \(k\) times the donor Bohr radius, is 0.52 at \(3kT\) and, scaling as \(E^{-1/2}\), 0.91 at \(kT\), so the Born rate is doubtful for slow electrons. Neglected terms in the e-e operator are of relative order one over the e-e logarithm, about 0.4. Within the Born approximation, including large deflections raises the ratio 0.73 at \(n=N_I\) to about 0.77, and exchange raises it further to about 0.80. A hydrogenic estimate gives 0.40 neutral donors per ionized one, or 0.26 if the donor's attraction is screened with length \(\ell\); their scattering is omitted. These mobilities are therefore model values, not predictions for a specimen. Linear response also needs a small drift: at mobility \(\mu_0\), a field of about 25 V/cm already gives a tenth of the thermal speed.

GaAs suits the theorem because its lowest conduction valley is nearly isotropic. In silicon, with several anisotropic valleys, velocity is not one common multiple of crystal momentum, so conserving total momentum does not by itself conserve current, and the factor \(3\pi/32\) does not carry over without a new calculation. The remaining computed values are in the numerical output.

## Table of computed values

```
mobility without e-e collisions (e tau_1/m): 4.51352
mobility, rapid e-e limit (e tau_1/m): 1.32934
ratio by quadrature: 0.294524; 3 pi/32: 0.294524
ratio for lifetime power -1/2: 0.8836
drag/drift at drift 0.05 thermal speeds (1/tau_1): 0.75113
zero-drift value <w> (1/tau_1): 0.75225
model operator, lam=1: mobility ratio 0.5396
model operator, lam=100: mobility ratio 0.3186
model operator, lam=10000: mobility ratio 0.2959
slow-approach coefficient: formula 2.4184, at lam=1e6 2.3762
e-e matrix element 1,1 (1/tau_1): quadrature 0.4255, binary collisions 0.4262
e-e matrix element 2,2 (1/tau_1): quadrature 0.6839, binary collisions 0.6860
Coulomb e-e, n/N_I=0.1: mobility ratio 0.8875
Coulomb e-e, n/N_I=0.5: mobility ratio 0.6858
Coulomb e-e, n/N_I=1: mobility ratio 0.5819
Coulomb e-e, n/N_I=3: mobility ratio 0.4427
Coulomb e-e, n/N_I=10: mobility ratio 0.3518
Coulomb e-e, n/N_I=100: mobility ratio 0.3010
shift of ratio at n/N_I=1, basis 8 to 14: 4.0e-04
example: T=77 K, n=N_I=5.0e+15 cm^-3
mass 0.067 m_e, static permittivity 12.9, high-frequency 10.9
optical phonon 36 meV, deformation potential 8 eV
elastic constant 140 GPa, gap 1.5 eV
kT: 6.635 meV; Debye length: 30.76 nm
Coulomb logarithm at 3kT: 3.901; its inverse: 0.256
tau_1, lifetime at kT with that logarithm: 0.6178 ps
mobility without e-e collisions: 73204 cm^2/Vs
mobility with Coulomb e-e, n=N_I: 42595 cm^2/Vs
mobility, rapid e-e limit: 21560 cm^2/Vs = 2.156 m^2/Vs
energy-dependent log, no e-e: 71705 cm^2/Vs
energy-dependent log, rapid limit: 35313 cm^2/Vs
rapid/free ratio with energy-dependent log: 0.4925
n/N_c: 0.0884; Fermi level/kT: -2.395
rapid/free ratio with degeneracy: 0.3053
rates at 3kT (1/ps): impurity 0.3115, acoustic 0.0387, optical 0.0320
share of free mobility above phonon threshold: 0.2103
with phonons, no e-e: 46591 cm^2/Vs
with phonons, rapid limit: 18274 cm^2/Vs
rapid/free ratio with phonons: 0.3922
nonparabolicity at 3kT: 0.0116
Born parameter 1/(k a) at 3kT: 0.525; a=10.19 nm
hydrogenic donor depth: 5.48 meV; neutral/ionized donors: 0.403
field for drift of 0.1 thermal speed, no e-e: 25.5 V/cm
```
